\section*{Why is the channel of a NAND string negative after a verify pulse?}

\textbf{Question.} Take a vertical NAND string in which a run of low-threshold cells lies between two cells programmed to the top level, $V_t=5$~V. At the end of a verify pulse the word lines fall from the pass voltage to zero, while the bit line and the source line stay grounded. No terminal goes below zero, yet the channel between the two programmed cells is supposed to be left near $-GV_t$, where $G$ is a ratio of capacitances. How is this derived? Why does the threshold appear rather than the pass voltage? And why does the negative channel not switch the two programmed cells back on and discharge through them?

\textbf{Answer.} The channel between the programmed cells is tied to ground while they conduct, and it keeps its charge once they have turned off. The part of the word-line fall that lies below $V_t$ therefore acts on a floating conductor through a capacitive divider. Steps 1 to 5 derive this for cells that act as ideal switches. Step 6 gives the programmed cells a gradual turn-off and finds how near to $-GV_t$ the channel then ends.

\subsection*{Premises}

All potentials are measured from the grounded source line, and the cells are $n$-channel transistors. The \emph{segment} consists of $N$ interior cells together with the links of channel that join them to one another and to the two \emph{end cells}. Its potential $V$ is the quasi-Fermi potential of its electrons.

\begin{enumerate}
\item \emph{Word lines.} After sensing, the word lines of the interior cells and of both end cells share one voltage $u$, which falls monotonically from the pass voltage $V_p>V_t$ to zero.

\item \emph{Paths for charge.} The channel on the outer side of each end cell is held at zero throughout. The segment has no body contact. Generation, recombination and tunnelling through the gate stack are set to zero, so any charge entering or leaving the segment passes through an end cell, and the charge stored in the memory layers is fixed.

\item \emph{Switch rule.} The source of a cell is the side at the lower potential. Its \emph{overdrive} is $u$ minus the source potential minus the threshold. A cell conducts when its overdrive is positive and passes no current otherwise. The thresholds are constants: $V_t>0$ for both end cells and $V_k$ for interior cell $k$.

\item \emph{Capacitances.} A conducting interior cell holds the electron charge $-C_k(u-V-V_k)$, with a constant gate capacitance $C_k$. The links conduct and have a constant total capacitance $C_0>0$ to grounded conductors. The end cells contribute neither charge nor capacitance to the segment.

\item \emph{Slow fall.} Parts of the channel that are joined by conducting cells share one potential.
\end{enumerate}

Define the gate capacitance of the segment, its total capacitance and their ratio by
\begin{equation}
C_G=\sum_{k=1}^{N}C_k,\qquad C_T=C_G+C_0,\qquad G=\frac{C_G}{C_T}.
\label{eq:G}
\end{equation}
Since $C_0>0$, we have $0<G<1$. The last premise says what ``low-threshold'' means for the interior cells:
\begin{equation}
V_k<GV_t\qquad\text{for every }k.
\label{eq:low}
\end{equation}
In particular, every $V_k$ is below $V_t$.

\subsection*{Step 1: the charge of the segment}

Count the charge on the links from its value at $V=0$, so that it equals $C_0V$. While all interior cells conduct, premises 4 and 5 give the charge of the segment as
\begin{equation}
Q=-\sum_{k=1}^{N}C_k\,(u-V-V_k)+C_0V .
\label{eq:Qcells}
\end{equation}
Collecting the terms in $V$ and in $u$ with the definitions \eqref{eq:G},
\begin{equation}
Q=C_TV-C_Gu+\sum_{k=1}^{N}C_kV_k .
\label{eq:Q}
\end{equation}
The data stored in the interior cells enter through the last sum, which is constant by premise 2. Equation \eqref{eq:Q} is one relation between the two unknowns $Q$ and $V$. The state of the end cells supplies the other: they fix $V$ when they conduct and $Q$ when they do not.

\subsection*{Step 2: the fall from the pass voltage to the threshold}

For $u>V_t$ and $V=0$, every cell has a positive overdrive. The segment is then joined to the grounded channel outside, and premise 5 keeps it at $V=0$. By \eqref{eq:Q} its charge changes as $dQ=-C_G\,du$. Since $du$ is negative, $Q$ rises: the gates release electrons, which leave through the end cells.

At $u=V_t$ the overdrive of the end cells reaches zero and this path closes. The charge present at that moment is
\begin{equation}
Q^{*}=-C_GV_t+\sum_{k=1}^{N}C_kV_k=-\sum_{k=1}^{N}C_k\,(V_t-V_k).
\label{eq:Qstar}
\end{equation}
It is negative, because each $V_k$ is below $V_t$. It does not contain $V_p$: the additional electrons that the pass voltage held in the segment have left before the path closes.

\subsection*{Step 3: the fall from the threshold to zero}

For $u<V_t$, suppose that the end cells stay off and the interior cells stay on; Step 4 verifies both suppositions. By premise 2 the charge then remains $Q^{*}$. Equating \eqref{eq:Q} and \eqref{eq:Qstar},
\begin{equation}
C_TV-C_Gu+\sum_{k=1}^{N}C_kV_k=-C_GV_t+\sum_{k=1}^{N}C_kV_k .
\end{equation}
The sums cancel, leaving $C_TV=-C_G(V_t-u)$. Division by $C_T$ gives
\begin{equation}
V(u)=-G\,(V_t-u),\qquad 0\le u\le V_t .
\label{eq:Vu}
\end{equation}
When the word lines reach zero, the segment is left at
\begin{equation}
\boxed{V_f=-GV_t}
\label{eq:result}
\end{equation}
No negative supply is needed for this. The segment starts to float at zero while its gates are still at $V_t$, and it follows the fraction $G$ of their remaining fall.

Equation \eqref{eq:Qcells} shows where the electrons go. Between $u=V_t$ and $u=0$, the difference $u-V$ drops from $V_t$ to $GV_t$, so the gates release electron charge of magnitude $C_G(1-G)V_t$. The links gain electron charge of magnitude $C_0GV_t$. The two amounts are equal, since both are $C_GC_0V_t/C_T$.

\subsection*{Step 4: the end cells stay off and the interior cells stay on}

Once $V$ is negative, the source of each end cell is the side facing the segment. With \eqref{eq:Vu}, its overdrive is
\begin{equation}
u-V-V_t=-(1-G)\,(V_t-u).
\label{eq:end}
\end{equation}
This is negative for all $u<V_t$, because $G<1$. The source does fall, but the gate falls faster, so the end cells move further into the off state. At $u=0$ their gate-to-source voltage is $GV_t$, short of threshold by $(1-G)V_t$. This is why the negative segment does not discharge through them.

The overdrive of interior cell $k$ is
\begin{equation}
u-V-V_k=GV_t-V_k+(1-G)\,u .
\label{eq:int}
\end{equation}
It is smallest at $u=0$, where it equals $GV_t-V_k$, and that is positive by \eqref{eq:low}. An interior cell can thus have a positive threshold and still conduct with its word line at zero, because its channel is negative. Both suppositions of Step 3 hold over the whole fall.

\subsection*{Step 5: two changes to the end-cell thresholds}

\emph{Unequal thresholds.} Let the end cells have thresholds $0<V_a<V_b<V_p$. The cell with $V_b$ turns off first, but the other holds the segment at zero until $u=V_a$. From there Steps 3 and 4 apply with $V_t=V_a$, including condition \eqref{eq:low}. The overdrive of the first cell is lower by $V_b-V_a$, so it stays off too. The final potential is $-GV_a$: the lower of the two thresholds sets it.

\emph{A threshold that depends on the source potential.} Let the threshold of both end cells be $V_t+bV$, with a constant $b\ge0$. Along \eqref{eq:Vu} their overdrive becomes
\begin{equation}
u-(1+b)V-V_t=-\bigl[1-(1+b)G\bigr](V_t-u).
\end{equation}
For $(1+b)G\le1$ it is not positive, and \eqref{eq:result} stands. For $(1+b)G>1$ it would be positive, so the end cells pass electrons outward until it returns to zero. This pins the segment at $V=-(V_t-u)/(1+b)$. Equation \eqref{eq:Q} then gives $dQ/du=C_T[1/(1+b)-G]<0$, which confirms that electrons keep leaving as $u$ falls. The two cases combine into
\begin{equation}
V_f=-V_t\,\min\!\left(G,\frac{1}{1+b}\right),
\end{equation}
provided that every $V_k$ is below $-V_f$. From here on the thresholds are equal and $b=0$.

\subsection*{Step 6: a gradual turn-off}

Keep the segment at one potential with its charge given by \eqref{eq:Q}, but replace the switch rule for the end cells by a weak-inversion diffusion law. In this model the electron density at either side of an end cell is proportional to $\exp[(u-V_t-V_{\rm side})/U]$, where $V_{\rm side}$ is the potential of that side and $U=k_BT/q$, with $k_B$ the Boltzmann constant, $T$ the temperature and $q$ the elementary charge. The current is proportional to the difference of the two densities. For all $u$, each end cell then carries into the segment the conventional current
\begin{equation}
I=I_0\,e^{(u-V_t)/U}\left(e^{-V/U}-1\right),
\label{eq:I}
\end{equation}
with a constant $I_0>0$. It is positive for $V<0$, as electrons then flow out.

Let the word lines fall at a constant rate, $du/dt=-r$. Charge balance reads $dQ/dt=2I$, which by \eqref{eq:Q} is
\begin{equation}
C_T\frac{dV}{dt}+C_Gr=2I_0\,e^{(u-V_t)/U}\left(e^{-V/U}-1\right).
\label{eq:ode}
\end{equation}
Introduce the dimensionless quantities
\begin{equation}
w=e^{V/U},\qquad s=\lambda\,e^{(u-V_t)/U},\qquad \lambda=\frac{2I_0}{C_Tr}.
\end{equation}
Then $ds/dt=-rs/U$, so that $dV/dt=-(rs/w)\,dw/ds$, and the right side of \eqref{eq:ode} is $C_Trs(1-w)/w$. Multiplying the equation by $-w/(C_Trs)$ makes it linear:
\begin{equation}
\frac{dw}{ds}-\left(1+\frac{G}{s}\right)w=-1 .
\label{eq:lin}
\end{equation}
With the integrating factor $s^{-G}e^{-s}$ it becomes
\begin{equation}
\frac{d}{ds}\left(s^{-G}e^{-s}w\right)=-s^{-G}e^{-s}.
\end{equation}
The fall starts from $w=1$ at the value $s=s_p$ that belongs to $u=V_p$. Integration from $s$ to $s_p$ gives
\begin{equation}
s^{-G}e^{-s}w=s_p^{-G}e^{-s_p}+\int_s^{s_p}y^{-G}e^{-y}\,dy .
\end{equation}
Take the start to be far above threshold, in the sense of the limit $s_p\to\infty$. The first term vanishes, and the integral becomes the upper incomplete gamma function:
\begin{equation}
w=s^{G}e^{s}\,\Gamma(1-G,s),\qquad \Gamma(1-G,s)=\int_s^{\infty}y^{-G}e^{-y}\,dy .
\label{eq:w}
\end{equation}

The fall ends at $s_f=\lambda e^{-V_t/U}$. There the potential $U\ln w$ is
\begin{equation}
\tilde V_f=-GV_t+GU\ln\lambda+Us_f+U\ln\Gamma(1-G,s_f).
\end{equation}
Write $\Gamma(1-G,s_f)=(1-\epsilon)\,\Gamma(1-G)$, where $\epsilon$ is the fraction of the complete gamma integral that lies between $0$ and $s_f$. On that interval $e^{-y}\le1$, so this part of the integral is less than $s_f^{1-G}/(1-G)$. With $(1-G)\Gamma(1-G)=\Gamma(2-G)$,
\begin{equation}
0<\epsilon<\eta=\frac{s_f^{\,1-G}}{\Gamma(2-G)} .
\label{eq:eta}
\end{equation}
The final potential is therefore
\begin{equation}
\tilde V_f=-GV_t+\delta+U\bigl[s_f+\ln(1-\epsilon)\bigr],\qquad
\delta=U\bigl[G\ln\lambda+\ln\Gamma(1-G)\bigr].
\label{eq:soft}
\end{equation}
As $V_t$ grows, $s_f$ falls as $e^{-V_t/U}$ and $\eta$ as $e^{-(1-G)V_t/U}$. When both are much less than one, the gradual turn-off shifts \eqref{eq:result} by the offset $\delta$, which does not contain $V_t$. The segment is then near $-GV_t$ provided that $|\delta|\ll GV_t$. Since $\lambda$ is proportional to $1/r$, a fall ten times slower raises the final potential by $GU\ln10$.

It remains to check the interior cells. In \eqref{eq:w} we have $y^{-G}<s^{-G}$ for $y>s$, hence $w<1$. Equation \eqref{eq:ode} then gives $dV/du=G-s(1-w)/w<1$, so $u-V$ decreases throughout the fall. The interior cells conduct to the end if every $V_k$ is below $-\tilde V_f$.

\subsection*{Numerical illustration}

Take end cells at $V_t=5$~V in a model string with these assumed parameters: $N=40$ interior cells, each with $C_k=0.02$~fF and $V_k=1$~V, a link capacitance $C_0=0.2$~fF, and a pass voltage $V_p=7$~V. Then $C_G=0.800$~fF, $C_T=1$~fF and $G=0.800$, and condition \eqref{eq:low} is met. Step 2 and equations \eqref{eq:Vu}, \eqref{eq:end} and \eqref{eq:int} give the following course, with all entries in volts.

\begin{center}
\begin{tabular}{cccc}
\hline
Word lines $u$ & Segment $V$ & End-cell overdrive & Interior overdrive\\
\hline
$7.00$ & $0$ & $2.00$ & $6.00$\\
$5.00$ & $0$ & $0$ & $4.00$\\
$2.50$ & $-2.00$ & $-0.50$ & $3.50$\\
$0$ & $-4.00$ & $-1.00$ & $3.00$\\
\hline
\end{tabular}
\end{center}

The charge enclosed at turn-off is $Q^{*}=-3.20$~fC. At the end, $-2.40$~fC of it lies under the gates and $-0.800$~fC on the links.

For the gradual turn-off, assume further $I_0=10$~nA, $T=300$~K and a linear fall from $V_p$ to zero in $1000$~ns. Then $U=25.9$~mV, $\lambda=2.86$ and $\ln s_p=78.4$. By \eqref{eq:eta}, the last term of $\tilde V_f$ in \eqref{eq:soft} is smaller in magnitude than a microvolt. The offset is $\delta=61.1$~mV, or $1.5$ percent of $GV_t$, and the interior cells still conduct at the end of the fall. The model segment is thus left at $V_f=-4.00$~V with ideal switches and at $\tilde V_f=-3.94$~V with the gradual turn-off.